# Two derivations of the admittance equation for distributed oxide border traps

## Result and conventions

Let $x$ be the depth into a gate oxide, with the semiconductor surface at $x=0$ and the gate at $x=t$. Small signals vary as $e^{j\omega t'}$, where $t'$ is time. The amplitude $\phi(x)$ is the ac potential measured from the Fermi level of the semiconductor's majority band, taken here to hold electrons. Define the admittance per unit area looking from depth $x$ toward the semiconductor by

$$Y(x)=\frac{j\omega\varepsilon\,\phi'(x)}{\phi(x)} ,$$

where $\varepsilon$ is the oxide permittivity and a prime is $d/dx$. It counts displacement current, not tunnelling current on its way to deeper traps. It obeys

$$\boxed{\frac{dY}{dx}=-\frac{Y^2}{j\omega\varepsilon}+\frac{q^2N\ln(1+j\omega\tau)}{\tau},\qquad \tau=\tau_0e^{2\kappa x}}$$

with $Y(0)=j\omega C_s$. The measured admittance is $Y(t)=G+j\omega C$. Here $q>0$ is the elementary charge, $N$ the density of single-electron border traps per volume and energy, and $C_s$ the semiconductor capacitance per area. Interface traps, if present, add their admittance to $Y(0)$.

The exponential in $\tau$ comes from the evanescent electron wave. Under a barrier of height $\Phi$, with oxide mass $m$, the Schrödinger equation gives $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m\Phi}/\hbar$. The decaying solution has density $|\psi|^2\propto e^{-2\kappa x}$. For a short-range trap the capture rate is taken proportional to this density, so

$$\frac1\tau=\sigma v n_s e^{-2\kappa x},\qquad \tau_0=\frac1{\sigma v n_s},$$

where $\sigma$ is the capture cross-section, $v$ the thermal velocity and $n_s$ the electron density at the semiconductor surface. I take $N$, $\sigma$ and $\kappa$ as constant over the depths and energies that respond.

## First derivation: rate equation and Poisson equation

A trap level $E$ with occupation $f$ captures at rate $1/\tau$ when empty and emits at rate $e$ when full:

$$\frac{df}{dt'}=\frac{1-f}{\tau}-ef .$$

In equilibrium the two terms balance, and Fermi statistics fixes their ratio:

$$e\tau=\frac{1-f}{f}=\exp\left(\frac{E-E_F}{kT}\right).$$

Two things change when a signal is applied. With Boltzmann statistics in the band, the surface density changes by $\delta\ln n_s=q\phi(0)/kT$, and $1/\tau$ changes by the same fraction. Detailed balance makes $e$ depend on the trap energy relative to the surface band edge. The trap energy moves by $-q\phi(x)$ and the band edge by $-q\phi(0)$, so

$$\delta\ln e=-\frac{q[\phi(x)-\phi(0)]}{kT}.$$

The linearized rate equation is

$$j\omega\,\delta f=\frac{1-f}{\tau}\frac{q\phi(0)}{kT}+ef\,\frac{q[\phi(x)-\phi(0)]}{kT}-\left(\frac1\tau+e\right)\delta f .$$

Since $ef=(1-f)/\tau$, the terms in $\phi(0)$ cancel. Also

$$\frac1\tau+e=\frac1\tau\left(1+\frac{1-f}{f}\right)=\frac1{\tau f}.$$

Multiplying by $\tau f$ and collecting $\delta f$ gives

$$\delta f=\frac{f(1-f)}{1+j\omega\tau f}\,\frac{q\phi(x)}{kT}.$$

A shift of the surface band edge at fixed trap level changes capture, through $n_s$, and emission, through the depth of the trap below the band edge, by the same fraction, so it leaves $f$ unchanged. What remains is the motion of the trap level relative to the Fermi level, which is set by the local potential.

Now sum over energy. From $df/dE=-f(1-f)/kT$,

$$\int\frac{f(1-f)}{kT(1+j\omega\tau f)}\,dE=\int_0^1\frac{df}{1+j\omega\tau f}=\frac{\ln(1+j\omega\tau)}{j\omega\tau}\equiv\Lambda .$$

The limits require $N$ to be uniform over several $kT$ about the Fermi level. At $\omega\tau\gg1$ the range extends upward to about $kT\ln(\omega\tau)$, because a nearly empty level relaxes in the shorter time $\tau f$.

Each added electron carries charge $-q$, hence $\delta\rho=-q^2N\Lambda\phi$. Poisson's equation $\varepsilon\phi''=-\delta\rho$ becomes

$$\varepsilon\phi''=b\Lambda\phi,\qquad b=q^2N .$$

At the semiconductor, a positive $\phi(0)$ induces charge $-C_s\phi(0)$. The displacement $-\varepsilon\phi'(0)$ just inside the oxide equals that charge, so $\varepsilon\phi'(0)=C_s\phi(0)$ and $Y(0)=j\omega C_s$. At the metal gate the induced charge is $+\varepsilon\phi'(t)$. If no electrons tunnel into the gate, its time derivative is the whole external current. This identifies $Y(t)$ with the measured admittance.

Differentiate the definition of $Y$:

$$Y'=j\omega\varepsilon\left[\frac{\phi''}{\phi}-\left(\frac{\phi'}{\phi}\right)^2\right]
=j\omega b\Lambda-\frac{Y^2}{j\omega\varepsilon}.$$

The last term follows from $\phi'/\phi=Y/(j\omega\varepsilon)$. Since $j\omega\Lambda=\ln(1+j\omega\tau)/\tau$, this is the boxed equation.

Division by $\phi$ is safe. Multiply $\varepsilon\phi''=b\Lambda\phi$ by $\phi^*$ and integrate by parts from $0$ to a supposed zero $x_1$:

$$-C_s|\phi(0)|^2-\varepsilon\int_0^{x_1}|\phi'|^2dx=b\int_0^{x_1}\Lambda|\phi|^2dx .$$

The real part of $\Lambda$ is $\arctan(\omega\tau)/(\omega\tau)>0$. The left side cannot be positive and the real part of the right side cannot be negative, so both vanish and $\phi=0$ throughout. A nonzero signal therefore has no such zero.

## Second derivation: exchange thermodynamics and a growing circuit

The same equation follows without a separate account of $n_s$ and $e$. Give each trap level its own electrochemical potential $\mu$, defined by

$$f=\frac1{1+\exp[(E-q\phi-\mu)/kT]} .$$

To first order about equilibrium,

$$\delta f=\frac{f(1-f)}{kT}(q\phi+\delta\mu).$$

The semiconductor is a reservoir with fixed Fermi level. Detailed balance requires the ratio of capture to emission to be $\exp[(E_F-\mu)/kT]$. If $R$ is the equilibrium rate in either direction, the net capture rate near equilibrium is $-R\,\delta\mu/kT$. Hence

$$j\omega\,\delta f=-\frac{R\,\delta\mu}{kT}.$$

Eliminating $\delta\mu$ gives

$$q\phi=\frac{kT}{f(1-f)}\delta f+\frac{j\omega kT}{R}\delta f .$$

Electrons entering the trap are a conventional current $i=j\omega q\,\delta f$ leaving the plane at $x$ for the reservoir. Replacing $\delta f$ by $i/(j\omega q)$,

$$\phi=i\left(\frac1{j\omega c}+\frac1g\right),\qquad c=\frac{q^2f(1-f)}{kT},\qquad g=\frac{q^2R}{kT}.$$

One trap level is thus a capacitor $c$ in series with a conductance $g$, connected between its own plane and the semiconductor Fermi level. The capacitor describes the change of occupation, and the conductance the dissipation when an electron crosses a difference of electrochemical potential.

For the tunnelling law used here $R=(1-f)/\tau$, so $c/g=\tau f$. The branches in a slice $dx$ are in parallel. Their admittance per area is $s\,dx$, with

$$s=N\int\frac{j\omega c}{1+j\omega c/g}\,dE
=j\omega q^2N\int_0^1\frac{df}{1+j\omega\tau f}
=\frac{q^2N\ln(1+j\omega\tau)}{\tau}.$$

Build the oxide outward from the semiconductor. At $x$ the admittance is $Y$. A new slice first adds its trap branches in parallel, giving $Y+s\,\Delta x$. It then adds dielectric of thickness $\Delta x$ in series, whose admittance is $j\omega\varepsilon/\Delta x$. Therefore

$$\frac1{Y(x+\Delta x)}=\frac1{Y+s\,\Delta x}+\frac{\Delta x}{j\omega\varepsilon}.$$

Inverting and keeping first order in $\Delta x$,

$$Y(x+\Delta x)=\frac{Y+s\,\Delta x}{1+(Y+s\,\Delta x)\Delta x/(j\omega\varepsilon)}
=Y+\left(s-\frac{Y^2}{j\omega\varepsilon}\right)\Delta x+O(\Delta x^2).$$

Subtracting $Y$, dividing by $\Delta x$ and letting $\Delta x\to0$ gives the boxed equation again. The order of the two elements within a slice affects second order alone. The nonlinear term is the series combination of admittances; the physical response remains linear in the applied signal.

## What each derivation assumes

Both derivations use a planar average potential, independent traps, linear response and a semiconductor band that follows one Fermi level. Both exclude hopping between traps. They differ in what they need to know about the exchange.

The first assumes a particular kinetic law and Boltzmann statistics at the surface. In return it shows explicitly how the modulation of $n_s$ cancels, gives the potential profile, and obtains the boundary conditions from Gauss's law.

The second needs detailed balance and the equilibrium exchange rate $R$. It therefore also covers a degenerate reservoir or another capture mechanism, provided the proper $R(E,x)$ is inserted. The logarithm is less general: it needs $R=(1-f)/\tau$, with $\tau$ and $N$ independent of energy. The circuit argument also needs the correct return terminal for each branch, which the first derivation supplies when the terms in $\phi(0)$ cancel and leave only $\phi(x)$, measured from the semiconductor Fermi level.

That terminal matters. Traps near the gate may exchange electrons with the gate instead. Their charge is then driven by $\phi(x)-\phi(t)$, and Poisson's equation acquires a term proportional to $\phi(t)$. Dividing by $\phi(x)$ leaves the unknown ratio $\phi(t)/\phi(x)$. The potential still obeys a linear problem, but $Y(x)$ no longer obeys a closed local equation of this form.

## Limits and the response front

It is convenient to use $y=Y/(j\omega)=C-jG/\omega$. Dividing the boxed equation by $j\omega$ gives

$$y'=b\Lambda-\frac{y^2}{\varepsilon},\qquad y(0)=C_s .$$

Without traps, $(1/y)'=-y'/y^2=1/\varepsilon$. Integration gives $1/C=1/C_s+t/\varepsilon$, the usual series capacitance, and no loss.

With $z=\omega\tau$, the trap response separates into

$$\Lambda=\frac{\arctan z}{z}-j\frac{\ln(1+z^2)}{2z}.$$

Fast traps have $\Lambda\to1$, while deep traps have $\Lambda\to0$. Because $z$ grows exponentially with depth, the change occurs over a distance of order $1/(2\kappa)$. To locate it, use $dx=dz/(2\kappa z)$ and $z_0=\omega\tau_0\ll1$. Extending the upper limit to infinity, which needs $\omega\tau(t)\gg1$, and integrating by parts,

$$\int_0^t\mathrm{Re}\,\Lambda\,dx\simeq\frac1{2\kappa}\int_{z_0}^{\infty}\frac{\arctan z}{z^2}dz
=\frac1{2\kappa}\left[\frac{\arctan z_0}{z_0}+\int_{z_0}^{\infty}\frac{dz}{z(1+z^2)}\right].$$

The first term tends to 1. The last integral is $\ln(\sqrt{1+z_0^2}/z_0)$, which tends to $-\ln z_0$. The response is therefore equivalent to full response down to

$$x_f=\frac{1-\ln(\omega\tau_0)}{2\kappa},$$

where $\omega\tau=e$, here the base of natural logarithms.

Above this front $\varepsilon\phi''=b\phi$. Let $\lambda=\sqrt{\varepsilon/b}$ and $C_\lambda=\varepsilon/\lambda$. With $\phi(0)=1$ and $\varepsilon\phi'(0)=C_s$,

$$\phi=\cosh\frac x\lambda+\frac{C_s}{C_\lambda}\sinh\frac x\lambda .$$

Forming $\varepsilon\phi'/\phi$ at $x_f$ and dividing by $\cosh(x_f/\lambda)$,

$$y_f=C_\lambda\frac{C_s+C_\lambda T}{C_\lambda+C_sT},\qquad T=\tanh\frac{x_f}{\lambda}.$$

The remaining oxide is in series:

$$\frac1C=\frac1{y_f}+\frac{t-x_f}{\varepsilon}.$$

This is an approximation for a front narrow compared with $\lambda$ and lying inside the oxide. For dense traps with $1/(2\kappa)\ll\lambda\ll x_f$, $T\to1$ and $y_f\to\varepsilon/\lambda$. Then $C\to\varepsilon/(t-x_f+\lambda)$, which exceeds the geometric capacitance $\varepsilon/t$: the trapped charge acts as an electrode inside the oxide. This regime is narrow, because $2\kappa x_f=1-\ln(\omega\tau_0)$ is only about 7 to 14 in the example below. There $C$ passes $\varepsilon/t$ only for $N$ above about $1.8\times10^{20}$ cm$^{-3}$ eV$^{-1}$ at 1 kHz and $7\times10^{20}$ cm$^{-3}$ eV$^{-1}$ at 1 MHz, roughly ten and thirty times the density assumed.

The loss follows in the same way. Its integrated source is

$$-b\int\mathrm{Im}\,\Lambda\,dx\simeq\frac b{2\kappa}\int_0^\infty\frac{\ln(1+z^2)}{2z^2}dz=\frac{\pi b}{4\kappa}.$$

Integration by parts turns the $z$ integral into $\int_0^\infty dz/(1+z^2)=\pi/2$. For small loss, a change $\delta y_f$ changes the total by $(C/y_f)^2\delta y_f$, by differentiation of the series formula. Thus

$$\frac G\omega\simeq\frac{\pi b}{4\kappa}\left(\frac C{y_f}\right)^2 .$$

The capacitance slope carries the same information. Differentiate the series formula with respect to $x_f$, using $y_f'=b-y_f^2/\varepsilon$:

$$-\frac1{C^2}\frac{dC}{dx_f}=-\frac{b-y_f^2/\varepsilon}{y_f^2}-\frac1\varepsilon=-\frac b{y_f^2}.$$

Since $dx_f/d\ln\omega=-1/(2\kappa)$, it follows that $G/\omega\simeq-(\pi/2)\,dC/d\ln\omega$. A nearly constant fall of capacitance per decade accompanies a nearly constant $G/\omega$, hence a conductance nearly proportional to frequency.

## A silicon carbide example

Consider n-type 4H-SiC with SiO$_2$ at 300 K and one fixed bias in weak accumulation. Rough typical inputs are $t=30$ nm, $N=2\times10^{19}$ cm$^{-3}$ eV$^{-1}$, $\Phi=2.7$ eV, $m=0.42$ electron masses, $\sigma=10^{-15}$ cm$^2$, and relative permittivities 3.9 and 9.7. The doping is $N_D=10^{16}$ cm$^{-3}$ and $n_s=10^{17}$ cm$^{-3}$. Interface traps are omitted.

For $C_s$, let $u$ be the semiconductor potential in units of $kT/q$. Poisson's equation is $L^2u''=e^u-1$, with $L^2=\varepsilon_s kT/(q^2N_D)$. Multiplying by $u'$ and integrating from the bulk gives $L|u'|=\sqrt{2(e^u-u-1)}$. The charge is proportional to this slope; its derivative with respect to surface potential is

$$C_s=\frac{\varepsilon_s}{L}\frac{e^{u_s}-1}{\sqrt{2(e^{u_s}-u_s-1)}} .$$

With $u_s=\ln10$ and $\varepsilon_s/L=0.2307$ µF/cm$^2$, $C_s=0.567$ µF/cm$^2$. The velocity $v=\sqrt{8kT/\pi m_s}$, with $m_s$ the geometric mean of the band masses 0.58, 0.31 and 0.33, is $1.72\times10^7$ cm/s. Hence $\tau_0=5.80\times10^{-10}$ s. The barrier gives $\kappa=5.456$ nm$^{-1}$, so one decade of frequency moves the front by $\ln10/(2\kappa)=0.211$ nm. Finally, $b=0.320$ µF/(cm$^2$ nm) and $\lambda=3.28$ nm.

At 1 MHz, $\omega\tau_0=3.65\times10^{-3}$ and

$$x_f=\frac{1+5.61}{2(5.456)}=0.606\ \text{nm}.$$

The front formula gives $y_f=0.691$ µF/cm$^2$. The remaining 29.39 nm of oxide has $0.1175$ µF/cm$^2$, so the series value is $C=0.1004$ µF/cm$^2$. The loss estimate is

$$\frac G\omega=\frac{\pi(0.3204)}{4(5.456)}\left(\frac{0.1004}{0.6913}\right)^2=0.00097\ \text{µF/cm}^2 .$$

Integrating the full equation with an adaptive Runge–Kutta method gives:

| Frequency | $x_f$ (nm) | $C$ (µF/cm$^2$) | $G/\omega$ (µF/cm$^2$) |
|---|---:|---:|---:|
| 1 kHz | 1.239 | 0.10433 | 0.00080 |
| 10 kHz | 1.028 | 0.10313 | 0.00084 |
| 100 kHz | 0.817 | 0.10185 | 0.00090 |
| 1 MHz | 0.606 | 0.10049 | 0.00097 |

The last digits resolve the dispersion within the model; they are not a claim about device accuracy. At 1 MHz, $G=6.1$ mS/cm$^2$ (61 S/m$^2$).

Capacitance falls by 3.7% of its 1 kHz value over three decades. The loss rises because a shallower front has a smaller $y_f$ and hence a larger divider $C/y_f=\phi(x_f)/\phi(t)$. This ratio grows from 0.132 to 0.145, and its square by about 22%, matching the rise in $G/\omega$. Even at 1 MHz, $C$ is 5% above the trap-free value of 0.0957 µF/cm$^2$. Freezing the border traps would require $\omega\tau_0\gg1$, or frequencies well above 270 MHz for these parameters.

Real traps need not have uniform density or temperature-independent capture. An assumed activation energy of 0.1 eV multiplies $\tau_0$ by $e^{0.1\,\mathrm{eV}/kT}$ and moves the front 0.355 nm toward the semiconductor. Solving again gives 0.0979 µF/cm$^2$ at 1 MHz, removing about half of the trap contribution. A trap density that instead rises as $e^{(E-E_F)/0.1\,\mathrm{eV}}$ increases the static trap response by 12%, from the integral of $f(1-f)$ weighted by that exponential.

Other omissions can be sized for the same example:

- Quantum reflection at a hard wall depletes a layer of effective thickness $(\sqrt\pi/2)\hbar/\sqrt{2m_\perp kT}=1.87$ nm, with $m_\perp=0.33$ electron masses. Placing its capacitance in series with $C_s$ lowers the 1 MHz result to 0.0994 µF/cm$^2$, about 1%. This estimate applies at fixed semiconductor charge, where a self-consistent Schrödinger–Poisson solution gives 0.0996; at fixed surface potential that solution gives 0.0990, a 1.5% drop. The same reflection also lowers the density at $x=0$, which enters $\tau_0$. For the finite barrier, continuity of $\psi'/m$ gives a logarithmic slope of magnitude $\gamma=\kappa m_\perp/m=4.29$ nm$^{-1}$ on the semiconductor side, and the thermal average of $2k^2/(k^2+\gamma^2)$ is 0.012. At fixed $\sigma$ this multiplies $\tau_0$ by about 84 for a flat band (82 at fixed charge and 97 at fixed surface potential in the self-consistent bent band) and by itself lowers the 1 MHz capacitance by 0.0030 µF/cm$^2$. The value of $\sigma$ used above must therefore be read as an effective one that includes this factor. If this factor and the assumed 0.1 eV activation both applied, $\omega\tau_0$ would be about 15 at 1 MHz; the front formula would fail and $C$ would be 0.0958 µF/cm$^2$, nearly the trap-free value.
- A 10 µm epilayer with mobility 800 cm$^2$/Vs has resistance $R=7.8\times10^{-4}$ Ω cm$^2$. Its apparent loss $\omega RC^2$ is 0.00005 µF/cm$^2$ at 1 MHz, about 5% of the trap loss. A 350 µm substrate of 0.02 Ω cm adds a similar resistance and raises this to about 10%; contacts are not counted.
- Interface traps are not negligible in real SiC devices. The border traps above the front correspond to $Nx_f=1.2$ to $2.5\times10^{12}$ cm$^{-2}$ eV$^{-1}$. An interface density of $10^{12}$ cm$^{-2}$ eV$^{-1}$ with time constant $\tau_0$, added to $Y(0)$, raises the 1 MHz capacitance to 0.1028 µF/cm$^2$ and lowers $G/\omega$ to 0.00073 µF/cm$^2$, because it reduces the divider.
- Traps that exchange with the gate are left out of the table. With the same $N$ near the gate, a 3.1 eV barrier and a gate-side $\tau_0$ assumed between $6\times10^{-10}$ and $10^{-14}$ s, the linear problem with both reservoirs raises $G/\omega$ by 7 to 17% at 1 kHz and 1 to 7% at 1 MHz, and the capacitance dispersion by 3 to 12%.
- The value of $\kappa$ rests on a parabolic band 2.7 eV into the oxide gap. A two-band form, $\kappa\sqrt{1-\Phi/E_g}$ with $E_g=9$ eV, gives 4.57 nm$^{-1}$, 0.252 nm per decade, a 1 MHz loss of 0.00111 µF/cm$^2$ and a capacitance fall of 4.1%. A parabolic mass of 0.5 gives 0.00091 µF/cm$^2$ and 3.5%.
- The formula for $C_s$ assumes fully ionized donors. Donor levels 0.06 and 0.12 eV deep raise $C_s$ to 0.572 µF/cm$^2$. Taking also a permittivity of 10.3 along the surface normal gives 0.589 µF/cm$^2$, with $C=0.1008$ and $G/\omega=0.00093$ µF/cm$^2$ at 1 MHz.
- The semiconductor charge produces an oxide field of 0.063 MV/cm. Traps filled over 0.1 eV down to the 1 kHz front would add 0.115 MV/cm. The trap part grows from zero at the interface, so the sum is reached only at the front. Applying it over the whole depth bounds the barrier tilt by 0.022 eV, small beside 2.7 eV but comparable to $kT$, so it matters if $N$ varies with energy. The 0.1 eV filling is an assumption, and the trap part scales with it: integrating the field over depth gives a tilt of 0.015 eV for filling over 0.1 eV and about 0.08 eV for filling over 1 eV, where the bound would be 0.15 eV. The sum also remains far below a breakdown field of roughly 10 MV/cm.

For this example, uncertainty in $\tau_0$, whether from the assumed 0.1 eV activation of capture or from the reduced interface density, changes the 1 MHz capacitance more than the quantum correction to $C_s$ does. Inferring $N$ from dispersion requires $\kappa$ and the voltage divider $C/y_f$: in the front formula, the slope contains $N/\kappa$ multiplied by the square of that divider. The series formula gives $C/y_f=1-C(t-x_f)/\varepsilon$, so the divider follows from the measured $C$ once $\varepsilon/t$ and $x_f$ are known. It is a small difference of large terms: setting $x_f=0$ here overestimates $N$ by a factor of 1.3 at 1 MHz and 2 at 1 kHz. A 1% error in $\varepsilon/t$ changes the inferred $N$ by 10 to 15%, and taking $x_f$ too small by 0.355 nm raises it by 16 to 19%. The rule also assumes that interface traps, gate-side traps and series resistance add no dispersion of their own.
